# Why fluorination can weaken alkoxide bridges: a donor-acceptor account: verification in Python

```python
"""
Result under test: an oxygen lone pair (level e_O) already donating to its own
metal (coupling b1) gains, on donating also to a second metal (coupling b2),
    B(D) = sqrt(D^2+4 b1^2+4 b2^2) - sqrt(D^2+4 b1^2),   D = e_M - e_O > 0,
and B falls when fluorination lowers e_O by more than it lowers e_M.
e_M: empty metal level; two electrons; orthogonal orbitals; energies in eV.
Hartree-Fock calculations test the premise on real ligands and compare their
attachment to AlH3, where the CF3 group also acts on the acceptor through space.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, block_diag
from scipy.optimize import minimize_scalar
from pyscf import gto, scf

HARTREE = const.physical_constants["Hartree energy in eV"][0]
KB = const.k / const.e


def bridge_formula(gap, b1, b2):
    return np.sqrt(gap**2 + 4*b1**2 + 4*b2**2) - np.sqrt(gap**2 + 4*b1**2)


def donate(e_o, e_m, b1, b2):
    """Stabilization and transferred electrons by direct diagonalization."""
    h = np.array([[e_o, -b1, -b2], [-b1, e_m, 0.0], [-b2, 0.0, e_m]])
    e, c = np.linalg.eigh(h)
    return 2*(e_o - e[0]), 2*(c[1, 0]**2 + c[2, 0]**2)


def bridge_numeric(e_o, e_m, b1, b2):
    w2, q2 = donate(e_o, e_m, b1, b2)
    w1, q1 = donate(e_o, e_m, b1, 0.0)
    return w2 - w1, q2 - q1


# ---- tests of the orbital model --------------------------------------
rng = np.random.default_rng(4)
for _ in range(100):
    gap, b1, b2 = rng.uniform([0.5, 0.1, 0.2], [12.0, 3.0, 3.0])
    value, extra_charge = bridge_numeric(-10.0, -10.0 + gap, b1, b2)
    assert abs(value - bridge_formula(gap, b1, b2)) < 1e-10
    step = 1e-4
    slope = (bridge_numeric(-10.0 - step, -10.0 + gap, b1, b2)[0]
             - bridge_numeric(-10.0 + step, -10.0 + gap, b1, b2)[0])/(2*step)
    assert abs(slope + extra_charge) < 1e-6
    assert slope < 0
# With the donor above the acceptor, lowering the donor must raise B.
assert (bridge_numeric(-4.5, -6.0, 1.0, 2.0)[0]
        > bridge_numeric(-4.0, -6.0, 1.0, 2.0)[0])

# ---- worked example ---------------------------------------------------
e_o, e_m, b1, b2 = -12.0, -6.0, 1.0, 2.0
shift_o, shift_m = 1.0, 0.3
gap0 = e_m - e_o
gap1 = gap0 + shift_o - shift_m
B0, B1 = bridge_formula(gap0, b1, b2), bridge_formula(gap1, b1, b2)
loss = B0 - B1
q_extra0 = bridge_numeric(e_o, e_m, b1, b2)[1]
q_extra1 = bridge_numeric(e_o - shift_o, e_m - shift_m, b1, b2)[1]
loss_integral = quad(lambda g: bridge_numeric(0.0, g, b1, b2)[1],
                     gap0, gap1)[0]
assert abs(loss - loss_integral) < 1e-9
# An acceptor lowered more than the donor must strengthen the bridge.
assert bridge_numeric(e_o - 1.0, e_m - 1.5, b1, b2)[0] > B0


def weak_series(gap, p, r):
    return 2*r**2/gap - 2*(r**4 + 2*p**2*r**2)/gap**3


errors = [abs(bridge_numeric(0.0, gap0, s*b1, s*b2)[0]
              - weak_series(gap0, s*b1, s*b2)) for s in (0.2, 0.1)]
assert 55 < errors[0]/errors[1] < 70  # next term is of sixth order

# Coupling that would restore the original bridge energy.
b2_cancel = np.sqrt(((B0 + np.sqrt(gap1**2 + 4*b1**2))**2 - gap1**2)/4
                    - b1**2)
assert abs(bridge_numeric(0.0, gap1, b1, b2_cancel)[0] - B0) < 1e-9


def shared_ring(eo, em):
    """Donation per bridge if each metal has only one acceptor orbital."""
    h = np.diag([eo, eo, em, em]).astype(float)
    for i, j, b in ((0, 2, b1), (1, 3, b1), (0, 3, b2), (1, 2, b2)):
        h[i, j] = h[j, i] = -b
    e = np.linalg.eigvalsh(h)
    return 2*eo - e[0] - e[1] - donate(eo, em, b1, 0.0)[0]


ring0 = shared_ring(e_o, e_m)
ring1 = shared_ring(e_o - shift_o, e_m - shift_m)

# Overlap model: off-diagonal element = K * overlap * mean level.
K_WH = 1.75
overlaps = np.array([b1, b2])/((K_WH - 1)*abs(e_o + e_m)/2)


def overlap_bridge(eo, em):
    def stabilization(s1, s2):
        s = np.array([[1, s1, s2], [s1, 1, 0], [s2, 0, 1]], float)
        h = np.diag([eo, em, em]).astype(float)
        h[0, 1:] = h[1:, 0] = K_WH*(eo + em)/2*np.array([s1, s2])
        return 2*(eo - eigh(h, s, eigvals_only=True)[0])
    return stabilization(*overlaps) - stabilization(overlaps[0], 0.0)


over0 = overlap_bridge(e_o, e_m)
over1 = overlap_bridge(e_o - shift_o, e_m - shift_m)

# Dissociation of a doubly bridged dimer in the vaporizer.
temperature, pressure_torr, free0 = 400.0, 1.0, 0.30
p_rel = pressure_torr*const.torr/const.bar
kT = KB*temperature
free1 = free0 - 2*loss


def dissociated(free):
    k_eq = np.exp(-free/kT)
    return np.sqrt(k_eq/(k_eq + 4*p_rel))


def gibbs(a, free):
    total = 1 + a
    return ((1 - a)*np.log((1 - a)/total*p_rel)
            + 2*a*(free/(2*kT) + np.log(2*a/total*p_rel)))


for free in (free0, free1):
    best = minimize_scalar(gibbs, bounds=(1e-9, 1 - 1e-9), args=(free,),
                           method="bounded", options={"xatol": 1e-10}).x
    assert abs(best - dissociated(free)) < 1e-5

# ---- Hartree-Fock test on ethoxide and trifluoroethoxide --------------
R_OC, R_CC, R_OLI, R_OAL, R_ALH = 1.40, 1.52, 1.80, 1.95, 1.60
R_CH, R_CF = 1.09, 1.35
TET = np.arccos(-1/3)


def place(a, b, c, r, angle, dihedral):
    """Point at distance r from c, with angle b-c-new and a-b-c-new."""
    u = (c - b)/np.linalg.norm(c - b)
    n = np.cross(b - a, u)
    n /= np.linalg.norm(n)
    m = np.cross(n, u)
    return c + r*(-np.cos(angle)*u + np.sin(angle)*(
        np.cos(dihedral)*m + np.sin(dihedral)*n))


def lithium_alkoxide(x, r_cx):
    o, c1 = np.zeros(3), np.array([R_OC, 0.0, 0.0])
    t = np.radians(120)
    li = R_OLI*np.array([np.cos(t), np.sin(t), 0.0])
    # The second carbon stands perpendicular to the plane of the metals.
    c2 = c1 + R_CC*np.array([-np.cos(TET), 0.0, np.sin(TET)])
    atoms = [("Li", li), ("O", o), ("C", c1), ("C", c2)]
    for d in (120, 240):
        atoms.append(("H", place(c2, o, c1, R_CH, TET, np.radians(d))))
    for d in (60, 180, 300):
        atoms.append((x, place(o, c1, c2, r_cx, TET, np.radians(d))))
    return atoms


def alane():
    t = np.radians(-120)
    d = np.array([np.cos(t), np.sin(t), 0.0])
    z = np.array([0.0, 0.0, 1.0])
    e = np.cross(d, z)
    al = R_OAL*d
    tilt = np.radians(80)
    atoms = [("Al", al)]
    for f in np.radians([0, 120, 240]):
        side = np.cos(f)*z + np.sin(f)*e
        atoms.append(("H", al + R_ALH*(np.cos(tilt)*d + np.sin(tilt)*side)))
    return atoms


def hartree_fock(atoms, dm=None):
    mol = gto.M(atom=[(s, tuple(r)) for s, r in atoms], basis="6-31g*",
                unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-9
    mf.kernel(dm0=dm)
    assert mf.converged
    return mf


def ligand_levels(mf):
    """Lone-pair mean, its oxygen share, and Li and O core levels (eV)."""
    nocc = mf.mol.nelectron//2
    c = mf.mo_coeff[:, :nocc]
    weights = c*(mf.get_ovlp() @ c)
    sl = mf.mol.aoslice_by_atom()[:, 2:4]
    on_li = weights[sl[0, 0]:sl[0, 1]].sum(axis=0)
    on_o = weights[sl[1, 0]:sl[1, 1]].sum(axis=0)
    e = mf.mo_energy[:nocc]*HARTREE
    return (e[-2:].mean(), on_o[-2:].min(),
            e[on_li > 0.9].min(), e[on_o > 0.9].min())


acid_atoms = alane()
acid = hartree_fock(acid_atoms)


def attach(base, base_atoms):
    """Total, frozen-orbital and relaxation parts of the attachment (eV)."""
    atoms = base_atoms + acid_atoms
    mol = gto.M(atom=[(s, tuple(r)) for s, r in atoms], basis="6-31g*",
                unit="Angstrom", verbose=0)
    c = block_diag(base.mo_coeff[:, :base.mol.nelectron//2],
                   acid.mo_coeff[:, :acid.mol.nelectron//2])
    metric = c.T @ mol.intor("int1e_ovlp") @ c
    dm = 2*c @ np.linalg.solve(metric, c.T)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-9
    e_frozen = mf.energy_tot(dm=dm)
    mf.kernel(dm0=dm)
    assert mf.converged
    separate = base.e_tot + acid.e_tot
    return np.array([mf.e_tot - separate, e_frozen - separate,
                     mf.e_tot - e_frozen])*HARTREE


atoms_h = lithium_alkoxide("H", R_CH)
atoms_f = lithium_alkoxide("F", R_CF)
base_h, base_f = hartree_fock(atoms_h), hartree_fock(atoms_f)
lp_h, share_h, li_h, o1s_h = ligand_levels(base_h)
lp_f, share_f, li_f, o1s_f = ligand_levels(base_f)
assert min(share_h, share_f) > 0.5       # the levels belong to oxygen
assert lp_f < lp_h and o1s_f < o1s_h     # fluorination lowers them
assert 0 < li_h - li_f < lp_h - lp_f     # the metal is lowered less
int_h, int_f = attach(base_h, atoms_h), attach(base_f, atoms_f)
assert int_h[0] < int_f[0] < 0           # weaker total attachment
assert int_h[2] < int_f[2] < 0           # weaker orbital part

# ---- printed numbers --------------------------------------------------
print(f"Model: oxygen level {e_o:.1f} eV, acceptor level {e_m:.1f} eV")
print(f"Couplings: own metal {b1:.1f} eV, second metal {b2:.1f} eV")
print(f"Lowering: oxygen {shift_o:.1f} eV, acceptor {shift_m:.1f} eV")
print(f"Gap before, after: {gap0:.2f}, {gap1:.2f} eV")
print(f"Bridge donation energy before, after: {B0:.4f}, {B1:.4f} eV")
print(f"Loss per bridge: {loss:.4f} eV = {loss*const.e*const.N_A/1e3:.2f} kJ/mol")
print(f"Relative loss: {100*loss/B0:.2f} percent")
print(f"Extra electrons moved before, after: {q_extra0:.4f}, {q_extra1:.4f}")
print(f"Leading weak-coupling estimate before: {2*b2**2/gap0:.4f} eV")
print(f"Two-term weak-coupling estimate before: {weak_series(gap0, b1, b2):.4f} eV")
print(f"Second-metal coupling that cancels the loss: {b2_cancel:.4f} eV")
print(f"  increase needed: {100*(b2_cancel/b2 - 1):.2f} percent")
print(f"Shared acceptors, per bridge before, after: {ring0:.4f}, {ring1:.4f} eV")
print(f"  loss with shared acceptors: {ring0 - ring1:.4f} eV")
print(f"Overlap model: K = {K_WH:.2f}, overlaps {overlaps[0]:.3f}, {overlaps[1]:.3f}")
print(f"  bridge energy before, after: {over0:.4f}, {over1:.4f} eV")
print(f"  loss with overlap: {over0 - over1:.4f} eV")
print(f"Vaporizer: {temperature:.0f} K, {pressure_torr:.1f} Torr, kT = {kT:.4f} eV")
print(f"Dimer dissociation free energy before, after: {free0:.3f}, {free1:.3f} eV")
print(f"Factor on dissociation constant: {np.exp(2*loss/kT):.1f}")
print(f"Dissociated fraction before, after: {dissociated(free0):.3f}, {dissociated(free1):.3f}")
print("RHF/6-31G*, rigid LiOCH2CH3 (H) and LiOCH2CF3 (F)")
print(f"Distances O-C {R_OC:.2f}, C-C {R_CC:.2f}, O-Li {R_OLI:.2f} angstrom")
print(f"Distances O-Al {R_OAL:.2f}, Al-H {R_ALH:.2f} angstrom")
print(f"Distances C-H {R_CH:.2f}, C-F {R_CF:.2f} angstrom")
print(f"Mean oxygen lone-pair level H, F: {lp_h:.3f}, {lp_f:.3f} eV")
print(f"Smallest oxygen share of these orbitals H, F: {share_h:.3f}, {share_f:.3f}")
print(f"Lone-pair lowering: {lp_h - lp_f:.3f} eV")
print(f"Oxygen 1s lowering: {o1s_h - o1s_f:.3f} eV")
print(f"Lithium 1s lowering: {li_h - li_f:.3f} eV")
print(f"Lithium-to-lone-pair lowering ratio: {(li_h - li_f)/(lp_h - lp_f):.3f}")
print(f"AlH3 attachment, total H, F: {int_h[0]:.3f}, {int_f[0]:.3f} eV")
print(f"  frozen-orbital part H, F: {int_h[1]:.3f}, {int_f[1]:.3f} eV")
print(f"  orbital-relaxation part H, F: {int_h[2]:.3f}, {int_f[2]:.3f} eV")
print(f"Weakening on fluorination, total: {int_f[0] - int_h[0]:.3f} eV")
print(f"  from frozen orbitals: {int_f[1] - int_h[1]:.3f} eV")
print(f"  from orbital relaxation: {int_f[2] - int_h[2]:.3f} eV")
print("OK")
```

It prints:

```
Model: oxygen level -12.0 eV, acceptor level -6.0 eV
Couplings: own metal 1.0 eV, second metal 2.0 eV
Lowering: oxygen 1.0 eV, acceptor 0.3 eV
Gap before, after: 6.00, 6.70 eV
Bridge donation energy before, after: 1.1588, 1.0633 eV
Loss per bridge: 0.0955 eV = 9.21 kJ/mol
Relative loss: 8.24 percent
Extra electrons moved before, after: 0.1469, 0.1265
Leading weak-coupling estimate before: 1.3333 eV
Two-term weak-coupling estimate before: 1.1111 eV
Second-metal coupling that cancels the loss: 2.0945 eV
  increase needed: 4.72 percent
Shared acceptors, per bridge before, after: 1.0804, 1.0009 eV
  loss with shared acceptors: 0.0795 eV
Overlap model: K = 1.75, overlaps 0.148, 0.296
  bridge energy before, after: 0.3404, 0.3324 eV
  loss with overlap: 0.0080 eV
Vaporizer: 400 K, 1.0 Torr, kT = 0.0345 eV
Dimer dissociation free energy before, after: 0.300, 0.109 eV
Factor on dissociation constant: 254.5
Dissociated fraction before, after: 0.174, 0.942
RHF/6-31G*, rigid LiOCH2CH3 (H) and LiOCH2CF3 (F)
Distances O-C 1.40, C-C 1.52, O-Li 1.80 angstrom
Distances O-Al 1.95, Al-H 1.60 angstrom
Distances C-H 1.09, C-F 1.35 angstrom
Mean oxygen lone-pair level H, F: -8.897, -9.834 eV
Smallest oxygen share of these orbitals H, F: 0.722, 0.767
Lone-pair lowering: 0.937 eV
Oxygen 1s lowering: 0.726 eV
Lithium 1s lowering: 0.401 eV
Lithium-to-lone-pair lowering ratio: 0.428
AlH3 attachment, total H, F: -2.385, -2.104 eV
  frozen-orbital part H, F: -0.920, -0.730 eV
  orbital-relaxation part H, F: -1.465, -1.374 eV
Weakening on fluorination, total: 0.281 eV
  from frozen orbitals: 0.189 eV
  from orbital relaxation: 0.091 eV
OK
```
